# The Wood-Boring Scalar-Relativistic Radial Equation and Its Cowan-Griffin Counterpart

Before a spin-free effective core potential can be fitted to a heavy atom, one must choose the radial equation that supplies the reference orbitals and energies. Two candidates, the Wood-Boring and the Cowan-Griffin equations, treat s electrons identically in a common local potential but differ for p, d and higher electrons. In the model atom with nuclear charge 80 computed below, changing from one to the other moves the 6p level by 95 meV and the 5d level by 25 meV, in opposite directions. These sizes belong to one model potential and are not estimates for a real atom, but they show that the two equations can give different valence reference energies, so one has to know what each equation retains.

Hartree atomic units are used, with \(\alpha=1/c\). The energy \(\epsilon\) excludes the rest energy, and \(V(r)\) is the potential energy of one electron, taken to be local and central. Hartree-Fock exchange is nonlocal, so there a local substitute must be put into the relativistic terms; that approximation is separate from those examined here. Primes denote \(d/dr\).

For the upper and lower two-component parts \(\varphi\) and \(\chi\) of the Dirac spinor, the Dirac equation reads

\[
c\,\boldsymbol\sigma\cdot\mathbf p\,\chi=(\epsilon-V)\varphi,\qquad
c\,\boldsymbol\sigma\cdot\mathbf p\,\varphi=(\epsilon-V+2c^2)\chi .
\]

Let \(\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}\). Since \(\sigma_r^2=1\) and \(\sigma_r\,\boldsymbol\sigma\cdot\mathbf p=\hat{\mathbf r}\cdot\mathbf p+i\boldsymbol\sigma\cdot\mathbf L/r\),

\[
\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r\left(\frac{\partial}{\partial r}-\frac{\boldsymbol\sigma\cdot\mathbf L}{r}\right).
\]

The spin-angular functions obey \(\boldsymbol\sigma\cdot\mathbf L\,\Omega_\kappa=-(\kappa+1)\Omega_\kappa\) and \(\sigma_r\Omega_\kappa=-\Omega_{-\kappa}\). Here \(\kappa=-(l+1)\) for \(j=l+\tfrac12\) and \(\kappa=l\) for \(j=l-\tfrac12\). Write \(\varphi=(G/r)\Omega_\kappa\) and \(\chi=i(F/r)\Omega_{-\kappa}\). The derivative of \(1/r\) cancels the 1 in \(\kappa+1\), and the two equations become

\[
G'+\frac{\kappa}{r}G=2cMF,\qquad
F'-\frac{\kappa}{r}F=-\frac{\epsilon-V}{c}G,
\]

\[
M(r)=1+\frac{\alpha^2}{2}(\epsilon-V).
\]

The function \(M\) acts as a position-dependent mass: it is close to 1 in the valence region and large near the nucleus.

The first equation gives \(F=(G'+\kappa G/r)/(2cM)\). Differentiating this,

\[
F'=\frac{1}{2cM}\left(G''+\frac{\kappa}{r}G'-\frac{\kappa}{r^2}G\right)
-\frac{M'}{2cM^2}\left(G'+\frac{\kappa}{r}G\right).
\]

When \(\kappa F/r\) is subtracted, the terms in \(\kappa G'/r\) cancel and the terms in \(G/r^2\) combine to \(-\kappa(\kappa+1)\). Multiplication of the second equation by \(2cM\) then gives

\[
G''-\frac{\kappa(\kappa+1)}{r^2}G-\frac{M'}{M}\left(G'+\frac{\kappa}{r}G\right)+2M(\epsilon-V)G=0 .
\]

Now multiply by \(-\tfrac12\) and use \(M'=-\alpha^2V'/2\) together with \(M(\epsilon-V)=(\epsilon-V)+\tfrac{\alpha^2}{2}(\epsilon-V)^2\):

\[
-\frac12G''+\left[\frac{\kappa(\kappa+1)}{2r^2}+V-\frac{\alpha^2}{2}(\epsilon-V)^2\right]G
-\frac{\alpha^2}{4}\frac{V'}{M}\left(G'+\frac{\kappa}{r}G\right)=\epsilon G .
\]

Nothing has been approximated: this is the Dirac problem written for the large component. The term in \((\epsilon-V)^2\) is the mass-velocity correction. The term in \(V'\) mixes two effects, which the identity \(\kappa=-1+(\kappa+1)\) separates:

\[
-\frac{\alpha^2}{4}\frac{V'}{M}\left(G'-\frac{G}{r}\right)
-\frac{\alpha^2}{4}\frac{V'}{M}\frac{\kappa+1}{r}G .
\]

The second piece contains \(\kappa+1=-\boldsymbol\sigma\cdot\mathbf L\) and is the spin-orbit interaction. The first is the Darwin term. It does not depend on \(j\), and it acts on the slope of the radial function \(R=G/r\), because \(G'-G/r=rR'\).

A spin-free equation needs one radial function for both values of \(j\). The two levels have degeneracies \(2l+2\) and \(2l\), so the weighted mean of \(\kappa\) is

\[
\bar\kappa=\frac{-(l+1)(2l+2)+l\,(2l)}{4l+2}=\frac{-2(2l+1)}{2(2l+1)}=-1 .
\]

This expresses the vanishing trace of \(\boldsymbol\sigma\cdot\mathbf L\). The centrifugal factor needs no averaging, since \(\kappa(\kappa+1)=l(l+1)\) for both members. If \(G\) and \(\epsilon\) are taken to be common to the pair, the spin-orbit term averages to zero and the Wood-Boring equation remains:

\[
-\frac12G''+\left[\frac{l(l+1)}{2r^2}+V-\frac{\alpha^2}{2}(\epsilon-V)^2\right]G
-\frac{\alpha^2}{4}\frac{V'}{M}\left(G'-\frac{G}{r}\right)=\epsilon G .
\]

The unknown \(\epsilon\) appears in the mass-velocity term and in \(M\), so the equation must be solved self-consistently in \(\epsilon\) even when \(V\) is fixed. For \(l=0\) the only value is \(\kappa=-1\). The averaging then discards nothing, and the Wood-Boring s level is the Dirac \(s_{1/2}\) level.

For \(l>0\) the size of the error follows from the discarded term, which is proportional to \(\alpha^2(\kappa+1)\). Expanding the Dirac level in this perturbation gives

\[
\epsilon_\kappa=\epsilon_{\rm WB}+A(\kappa+1)+B(\kappa+1)^2+\dots,
\]

with \(A\) of order \(\alpha^2\) and \(B\) of order \(\alpha^4\). The weighted mean of \(\kappa+1\) is zero, but that of its square is

\[
\frac{(2l+2)l^2+2l(l+1)^2}{4l+2}=l(l+1).
\]

The Wood-Boring level therefore agrees with the degeneracy-weighted Dirac mean, called the centroid below, through order \(\alpha^2\), and at order \(\alpha^4\) the centroid minus \(\epsilon_{\rm WB}\) equals \(l(l+1)B\). It is not an exact equation for the centroid.

The Cowan-Griffin form has the same mass-velocity term but multiplies the Darwin term by \(\delta_{l0}\). For \(l>0\) it reads

\[
-\frac12G''+\left[\frac{l(l+1)}{2r^2}+V-\frac{\alpha^2}{2}(\epsilon-V)^2\right]G=\epsilon G .
\]

The motive for this restriction can be seen at leading order in \(\alpha\). Put \(M=1\) and take the expectation value of the Darwin term in a normalized nonrelativistic orbital. With \(RR'=\tfrac12(R^2)'\), an integration by parts gives

\[
-\frac{\alpha^2}{4}\int_0^\infty V'RR'r^2dr
=-\frac{\alpha^2}{8}\Big[r^2V'R^2\Big]_0^\infty+\frac{\alpha^2}{8}\int_0^\infty (r^2V')'R^2dr .
\]

At a point nucleus \(r^2V'\to Z\), so the boundary term equals \(\alpha^2ZR(0)^2/8\). It is positive for s electrons and zero for all others. In the remaining integral \((r^2V')'=r^2\nabla^2V\), which vanishes outside a bare nucleus. To order \(\alpha^2\), then, a bare Coulomb field gives a Darwin shift to s electrons alone. In an atom the screening electrons make \(\nabla^2V\) nonzero, and the Cowan-Griffin form neglects their contribution for \(l>0\).

The difference between the equations can be made explicit beyond this order by removing the first derivative. Let \(G=\sqrt M\,\phi\). Then

\[
G'=\sqrt M\left(\phi'+\frac{M'}{2M}\phi\right),
\]

\[
G''=\sqrt M\left[\phi''+\frac{M'}{M}\phi'+\left(\frac{M''}{2M}-\frac{M'^2}{4M^2}\right)\phi\right].
\]

Since \(-\alpha^2V'/(4M)=M'/(2M)\), the Darwin term becomes

\[
\frac{M'}{2M}\left(G'-\frac Gr\right)=\sqrt M\left[\frac{M'}{2M}\phi'+\frac{M'^2}{4M^2}\phi-\frac{M'}{2Mr}\phi\right].
\]

Adding \(-\tfrac12G''\) cancels the terms in \(\phi'\). The coefficient of \(M'^2/M^2\) is \(\tfrac18+\tfrac14=\tfrac38\), so that

\[
-\frac12G''+\frac{M'}{2M}\left(G'-\frac Gr\right)=\sqrt M\left[-\frac12\phi''+W\phi\right],
\]

\[
W=-\frac{M''}{4M}-\frac{M'}{2Mr}+\frac38\frac{M'^2}{M^2}
=\frac{\alpha^2}{8M}\nabla^2V+\frac{3\alpha^4}{32}\left(\frac{V'}{M}\right)^2 ,
\]

where \(\nabla^2V=V''+2V'/r\) and \(r>0\). For \(l>0\), the Wood-Boring equation for \(\phi\) is thus the Cowan-Griffin equation with the local potential \(W\) added.

The two parts of \(W\) have different origins. If \(V\) is the electrostatic potential energy of a nucleus and an electron density \(n\), then \(\nabla^2V=-4\pi n\) away from the nucleus, and the first part is \(-\pi\alpha^2n/(2M)\), an attraction. If \(V\) also contains a local exchange potential, the Laplacian of that potential has to be included. The second part is repulsive, is formally of order \(\alpha^4\), and is present even without screening.

Close to a point nucleus the order in \(\alpha\) loses its meaning, because \(M\to\alpha^2Z/(2r)\) once \(r\) is well below \(\alpha^2Z/2\). There \(\alpha^2V'/(4M)\to1/(2r)\). Inserting \(G\sim r^s\) in the Wood-Boring equation and multiplying the coefficient of \(r^{s-2}\) by \(-2\) gives

\[
s(s-1)-l(l+1)+\alpha^2Z^2+(s-1)=0 ,
\]

\[
s_{\rm WB}=\sqrt{l(l+1)+1-\alpha^2Z^2}.
\]

Without the Darwin contribution \(s-1\), the quadratic equation yields, for \(l>0\),

\[
s_{\rm CG}=\frac12+\sqrt{\left(l+\frac12\right)^2-\alpha^2Z^2}.
\]

For \(Z=80\) and \(l=1\) these exponents are 1.631 and 1.882. The smaller Wood-Boring exponent does not contradict the repulsive \(W\). The potential acts on \(\phi=G/\sqrt M\), which behaves as \(r^{s+1/2}\) and so has exponent 2.131; the repulsion does push \(\phi\) outward. These power laws assume a point nucleus and, for s states, \(\alpha Z<1\). A finite nucleus removes the singularity and changes the innermost behaviour.

An energy formula follows from the two differential equations for \(l>0\). Let \(\phi\) belong to the Wood-Boring energy \(\epsilon_W\), and \(G_C\) to the Cowan-Griffin energy \(\epsilon_C\). Multiply the equation for \(\phi\) by \(G_C\), that for \(G_C\) by \(\phi\), and subtract. The centrifugal term and \(V\) cancel, leaving

\[
-\frac12\left(G_C\phi'-\phi G_C'\right)'+WG_C\phi
-\frac{\alpha^2}{2}\left[(\epsilon_W-V)^2-(\epsilon_C-V)^2\right]G_C\phi
=(\epsilon_W-\epsilon_C)G_C\phi .
\]

On integration the total derivative vanishes: both functions decay at large \(r\), and near the origin the bracket behaves as \(r^{s_C+s_W-1/2}\), with a positive exponent. The difference of squares is \((\epsilon_W-\epsilon_C)(\epsilon_W+\epsilon_C-2V)\), so

\[
\epsilon_W-\epsilon_C=
\frac{\displaystyle\int_0^\infty G_C\,W\,\phi\,dr}
{\displaystyle\int_0^\infty G_C\,\phi\left[1+\alpha^2\left(\frac{\epsilon_W+\epsilon_C}{2}-V\right)\right]dr}.
\]

This is not a perturbation formula, since both solutions appear in it. It divides the level difference into a density part and a gradient part.

The same manipulation applied to two Cowan-Griffin orbitals of equal \(l>0\) and different energies, where no \(W\) occurs, gives

\[
\int_0^\infty G_1G_2\left[1+\alpha^2\left(\frac{\epsilon_1+\epsilon_2}{2}-V\right)\right]dr=0 .
\]

Such orbitals are orthogonal with this weight, and in general not with unit weight. The reason is that each solves an equation containing its own energy. A pseudopotential construction that assumes ordinary orthogonality between core and valence orbitals has to restore it separately.

The bare Coulomb field shows how the two forms compare when there is no screening. Multiplying the Cowan-Griffin equation for \(l>0\) by \(-2\) produces the combination

\[
2(\epsilon-V)+\alpha^2(\epsilon-V)^2=\frac{(c^2+\epsilon-V)^2-c^4}{c^2},
\]

which is that of the Klein-Gordon equation. With \(V=-Z/r\), the equation has the form of a nonrelativistic hydrogen problem with charge \(Z(1+\alpha^2\epsilon)\), energy \(\epsilon+\alpha^2\epsilon^2/2\), and \(l(l+1)\) replaced by \(l(l+1)-\alpha^2Z^2\). The effective principal quantum number is \(N=n-l-1+s_{\rm CG}\). Hence

\[
\epsilon+\frac{\alpha^2\epsilon^2}{2}=-\frac{Z^2(1+\alpha^2\epsilon)^2}{2N^2}.
\]

Multiplying by \(2\alpha^2\) turns the left side into \((1+\alpha^2\epsilon)^2-1\), and solving for \(1+\alpha^2\epsilon\) gives

\[
\epsilon_C=c^2\left[\left(1+\frac{\alpha^2Z^2}{N^2}\right)^{-1/2}-1\right].
\]

For 2p and \(Z=80\) this is \(-843.309\) hartree, the value also found by integrating the differential equation.

The Wood-Boring 2p level lies higher. With \(\nabla^2V=0\) outside the nucleus and \(M\approx1\), the potential is \(W\approx3\alpha^4Z^2/(32r^4)\). The nonrelativistic 2p function has \(G^2=Z^5r^4e^{-Zr}/24\), so \(\langle r^{-4}\rangle=Z^4/24\) and

\[
\epsilon_W-\epsilon_C\approx\frac{3\alpha^4Z^2}{32}\,\frac{Z^4}{24}=\frac{\alpha^4Z^6}{256}.
\]

At \(Z=10\) the formula gives \(1.108\times10^{-5}\) hartree and the integrated equations give \(1.087\times10^{-5}\), so the computed difference is 1.8% below the leading term. At \(Z=20\) it is 4.7% below. The growing discrepancy is expected of a leading-order formula whose expansion parameter is \(\alpha Z\).

In these two cases the added Darwin term does not bring the result closer to the Dirac centroid. At \(Z=10\) the Wood-Boring 2p level is \(1.99\times10^{-5}\) hartree above it and the Cowan-Griffin level \(0.91\times10^{-5}\). At leading order the sign of the Wood-Boring error can be understood from the coefficient \(B\). The second-order spin-orbit energy of the lowest state of a given \(l\) is negative, so the centroid is lowered relative to \(\epsilon_W\). The Cowan-Griffin equation omits the repulsive gradient term as well as this lowering, and the two omissions partly cancel.

Screening changes the comparison at small \(\alpha\), because the density part of \(W\) is of order \(\alpha^2\). The Wood-Boring equation contains it; the Cowan-Griffin equation does not. This was tested for 2p in the model potential given below, with \(Z=20\) and \(b=0.6\) bohr, by setting \(\alpha\) to one half and one quarter of its physical value. Between these points the centroid error varied as \(\alpha^{4.00}\) for Wood-Boring and \(\alpha^{2.04}\) for Cowan-Griffin, in agreement with the orders derived above. Which error is smaller at the physical \(\alpha\) in a heavy atom is a separate question, to be settled by numbers.

Take the model potential

\[
V(r)=-\frac1r\left[1+\frac{Z-1}{(1+r/b)^2}\right],\qquad Z=80,\quad b=0.4\ \text{bohr}.
\]

An electron sees charge 80 at the nucleus and charge 1 far away. From \(\nabla^2V=(rV)''/r\),

\[
n(r)=\frac{6(Z-1)}{4\pi b^2r(1+r/b)^4},
\]

which is positive and integrates to 79 electrons. The screening length \(b\) is not fitted to the levels of mercury; a smaller \(b\) gives shallower valence levels and much smaller differences between the equations, so the magnitudes below hold for this model only. The potential is the same in all calculations. The shifts below are therefore direct effects and contain no self-consistent response of the other electrons.

For 6s the nonrelativistic level is \(-0.8291\) hartree. Both scalar-relativistic forms and the Dirac equation give \(-1.0933\), a lowering of 0.2643 hartree, or 7.19 eV.

For 6p the nonrelativistic level is \(-0.52826\) hartree. The Dirac levels are \(-0.70957\) for \(j=\tfrac12\) and \(-0.58151\) for \(j=\tfrac32\), with centroid

\[
\frac{-0.70957+2(-0.58151)}{3}=-0.62420\ \text{hartree}.
\]

Cowan-Griffin gives \(-0.61755\) and Wood-Boring \(-0.61407\), which are 0.0067 and 0.0101 hartree above the centroid. The energy formula divides their difference as

\[
\epsilon_W-\epsilon_C=-0.00042+0.00389=0.00347\ \text{hartree},
\]

or 95 meV. The gradient part dominates, and the omission of the whole Darwin term happens to leave the smaller error. The Wood-Boring error is about 8% of the 0.128 hartree spin-orbit splitting.

For 5d the balance is reversed. The nonrelativistic level is \(-1.89963\) hartree, and the Dirac centroid, with weights 2 and 3, is \(-2.05749\). Cowan-Griffin gives \(-2.05405\) and Wood-Boring \(-2.05496\), with

\[
\epsilon_W-\epsilon_C=-0.00169+0.00078=-0.00092\ \text{hartree},
\]

or \(-25\) meV; the last digit reflects rounding of the parts. Here the density part is the larger, and Wood-Boring is closer to the centroid: its error is 0.0025 hartree, against 0.0034. Compared with 6p, the gradient part is five times smaller and the density part four times larger in magnitude. Both changes are needed for the reversal: 0.00078 alone would still exceed the 6p density part of 0.00042, and 0.00169 alone would still fall short of the 6p gradient part of 0.00389. The smaller gradient part is consistent with the larger nuclear exponent for \(l=2\), since \((V')^2\) grows as \(r^{-4}\) toward the nucleus until \(M\) becomes large, but the two orbitals also differ in energy and radial extent, and these effects have not been separated here.

The orthogonality relation can be seen in the same atom. The normalized Cowan-Griffin 5p and 6p orbitals have an ordinary overlap of \(-4.8\times10^{-4}\). With the energy-dependent weight it falls to about \(2\times10^{-9}\) in magnitude, which is zero within the numerical accuracy.

For the potential fit, these results separate two purposes. If the target is a controlled expansion in \(\alpha\), the Wood-Boring equation is the consistent choice, since it gives the centroid through order \(\alpha^2\) in any smoothly screened local field. If the target is the Dirac centroid of a particular heavy atom, neither equation can be assumed to be closer, as 6p and 5d of the model atom show, and the centroid itself is the safer reference. In either case reference energies from the two equations should not be mixed within one fit, because their differences vary from orbital to orbital, with \(n\) as well as \(l\), and would be absorbed into the fitted potential as if they were physical. The numerical check checks the elimination of the small component, the form of \(W\), the average of \(\kappa\), the nuclear exponents, the Coulomb limits, the orders in \(\alpha\), and the energy formula and weighted orthogonality in the model atom.

## Computed values

```
fine-structure constant alpha = 0.007297353 (dimensionless)
nuclear exponent, Z=80, l=1: WB 1.6307, CG 1.8817 (dimensionless)
bare Z=80 2s WB: integrated -904.84778, closed -904.84778 hartree
bare Z=80 2p1/2 Dirac: integrated -904.84778, closed -904.84778 hartree
bare Z=80 2p3/2 Dirac: integrated -817.80750, closed -817.80750 hartree
bare Z=80 2p CG: integrated -843.30905, closed -843.30905 hartree
bare Z=10 2p: WB-CG 1.0873e-05, alpha^4 Z^6/256 1.1077e-05 hartree
  above Dirac centroid: WB 1.9948e-05, CG 9.0749e-06 hartree
bare Z=20 2p: WB-CG 6.7526e-04, alpha^4 Z^6/256 7.0893e-04 hartree
  above Dirac centroid: WB 1.2657e-03, CG 5.9039e-04 hartree
screened Z=20, b=0.6 bohr, 2p: alpha taken at 1/2 and 1/4 of its value
  power of alpha in centroid error: WB 3.996, CG 2.042 (dimensionless)
model atom: Z=80, b=0.4 bohr, screening electrons 79.0000
6s: nonrelativistic -0.829064, WB=CG -1.093327, Dirac -1.093327 hartree
  6s relativistic shift -0.264264 hartree = -7.1910 eV
6p: nonrelativistic -0.528262, CG -0.617545, WB -0.614072 hartree
  Dirac j=l-1/2 -0.709572, j=l+1/2 -0.581514, centroid -0.624200 hartree
  WB-CG from levels 3.4732e-03 hartree = 94.5116 meV
  WB-CG from W: density part -4.1879e-04, gradient part 3.8920e-03, sum 3.4732e-03 hartree
  minus Dirac centroid: CG 6.6546e-03, WB 1.0128e-02 hartree
  change of WB 6p on halving the step 3.7e-10 hartree
5d: nonrelativistic -1.899627, CG -2.054047, WB -2.054963 hartree
  Dirac j=l-1/2 -2.142072, j=l+1/2 -2.001101, centroid -2.057489 hartree
  WB-CG from levels -9.1586e-04 hartree = -24.9218 meV
  WB-CG from W: density part -1.6917e-03, gradient part 7.7580e-04, sum -9.1586e-04 hartree
  minus Dirac centroid: CG 3.4424e-03, WB 2.5266e-03 hartree
CG 5p level -4.744418 hartree
CG 5p-6p overlap: unit weight -4.769e-04, energy-dependent weight -2.4e-09 (dimensionless)
```
